Notes: boundary-limited heat flow in a rough square rod

1. Premises

I take an infinitely long rod of side a along z, with a small uniform gradient dT/dz. The phonons are classical particles in three isotropic Debye branches of one speed v, with heat capacity C per volume. Black walls absorb every phonon and re-emit diffusely at the local temperature. Internal scattering, where I keep it, has one mean free path ℓ and re-emits isotropically at the local temperature.

A phonon arriving at angle θ to z after a free path s carries a temperature offset −s cosθ dT/dz. This is odd in cosθ, so T(z) alone satisfies the energy balance. Summing the flux over directions gives k = CvΛ/3 with

Λ = (3/4π) ∫dΩ cos²θ ∫₀^∞ ds e^(−s/ℓ) F(s sinθ, φ).

F(ρ, φ) is the fraction of the cross-section from which the wall lies farther than ρ in the in-plane direction φ. With tri(t) = max(0, 1 − |t|),

F = tri(ρ|cosφ|/a) · tri(ρ|sinφ|/a).

2. Dimensional analysis

For ℓ → ∞ and T far below the Debye temperature θ_D, the variables are k, k_B, T, ħ, v and a. They form two groups:

k a²/(k_B v) = f(a k_B T/ħv).

C does not depend on a, and Λ is proportional to a. Hence f is a cube, and k ∝ T³a/v².

3. Rough walls, no internal scattering

With ρ = s sinθ, the θ integral is π/2, so Λ = (3/8)∫dφ∫dρ F. For the square I get

L_C = a[(3/2) ln(1+√2) − (√2−1)/2] = 1.115 a.

A circular section of diameter D gives L_C = D. The Debye heat capacity C = (2π²/5) k_B (k_B T/ħv)³ then fixes the prefactor:

k = (2π²/15) k_B⁴ T³ L_C/(ħ³v²).

4. Specularity p

Now a fraction p of wall hits reflects specularly. In a circle the in-plane chord repeats. In units of that chord the mean path is 1/2 + p + p² + …, so L_C is multiplied by (1+p)/(1−p).

In a square successive chords differ. I unfold the reflections and replace tri(t) by w(t) = Σ pⁿ tri(t−n), n ≥ 0.

- Small p: the terms linear in p give Λ = L_C(1 + 1.50 p + O(p²)).
- p → 1: w(t) = p^t [1 + O((1−p)²)], so Λ = 0.935 a (1+p)/(1−p) + O(1−p) a, with prefactor (3/(2√2)) ln(1+√2).

The rough plateau L_C meets this second form at p = 0.088.

5. Internal scattering, p = 0

- ℓ ≫ a: paths near the axis dominate the loss. The θ integral of cos²θ(1 − e^(−ρ/(ℓ sinθ))) is (2ρ/ℓ) ln(ℓ/ρ) + O(ρ/ℓ), and ∫dφ∫dρ ρF = a². Therefore Λ = L_C − (3a²/2πℓ) ln(ℓ/a) + O(a²/ℓ).
- ℓ ≪ a: expanding F to first order in s gives Λ = ℓ[1 − 3ℓ/(4a) + O(ℓ²/a²)].

The leading terms cross at ℓ = L_C.

6. Temperature

With n atoms per volume and y = θ_D/T,

C = 9n k_B y⁻³ ∫₀^y dx x⁴/(4 sinh²(x/2)).

- y ≫ 1: the T³ law is reduced by the fraction (15/4π⁴) y⁴e^(−y), to leading order.
- y ≪ 1: C = 3n k_B(1 − y²/20 + …), so the collisionless k levels off.

These asymptotes meet at T = θ_D (5/4π⁴)^(1/3). The particle picture sets another scale: hv/(k_B T) equals a at T = hv/(k_B a), and I work far above that temperature.

7. Numbers: LiF, side 4 mm, 3 K

I use the compiled lattice constant d = 4.028 Å (room temperature; Compression behavior of lithium fluoride) and θ_D = 732 K (Råsander 2015). Counting all atoms, n = 8/d³ and

v = k_Bθ_D/[ħ(6π²n)^(1/3)] = 4950 m/s.

For p = 0 and ℓ → ∞:

- L_C = 4.46 mm
- C = 27.2 J/(m³ K)
- k = 200 W/(m K)
- hv/(k_B T) = 79.2 nm, below a thousandth of a
- Debye crossover: 171 K
- wave crossover: 5.94 × 10⁻⁵ K

At 300 K the compiled k = 17.6 W/(m K) (Toher 2017) corresponds in this one-path model to ℓ = 2.78 nm. The rod is then on the ℓ ≪ a side, with a fractional wall correction of 5.2 × 10⁻⁷.

8. Scaling to a chip structure

I take a model semiconductor beam with rough walls and no internal scattering, far below its Debye temperature. Its assumed side is 200 nm, its assumed sound speed 6000 m/s and its assumed temperature 20 K. Primes mark the beam:

k′/k = (T′/T)³ (a′/a) (v/v′)².

This gives k′ = 2.02 W/(m K). Here hv′/(k_B T′) = 14.4 nm, less than a tenth of the side.